# Power functional theory: from a search over velocities to superadiabatic forces

## 1. Premises and notation

Consider $N$ identical Brownian spheres in a periodic box at temperature $T$. Each has friction coefficient $\gamma$; inertia and hydrodynamic interactions are left out of the model. The interaction energy $U(\mathbf r_1,\dots,\mathbf r_N)$ is a sum of steep, differentiable pair repulsions. These represent the hard cores, so that $\nabla_i U$ exists. An external force $\mathbf f_{\rm ext}(\mathbf r,t)$ acts on each particle and need not be a gradient.

The configurational probability density $\Psi(\mathbf r_1,\dots,\mathbf r_N,t)$ is positive, smooth and normalised. It obeys the Smoluchowski equation

$$
\partial_t\Psi=-\sum_i\nabla_i\cdot(\Psi\,\mathbf v_i),\qquad
\gamma\mathbf v_i=\mathbf F_i\equiv-\nabla_iU+\mathbf f_{\rm ext}(\mathbf r_i,t)-k_BT\,\nabla_i\ln\Psi .
$$

Write $\langle A\rangle=\int d\mathbf r_1\cdots d\mathbf r_N\,\Psi A$ for an average at time $t$. The density and the true current are

$$
\rho(\mathbf r,t)=\Big\langle\sum_i\delta(\mathbf r-\mathbf r_i)\Big\rangle,\qquad
\mathbf J^*(\mathbf r,t)=\Big\langle\sum_i\delta(\mathbf r-\mathbf r_i)\,\mathbf v_i\Big\rangle ,
$$

with $\rho>0$ throughout the box. Differentiating $\rho$ in time, inserting the Smoluchowski equation and integrating by parts gives

$$
\partial_t\rho=\Big\langle\sum_i\mathbf v_i\cdot\nabla_i\delta(\mathbf r-\mathbf r_i)\Big\rangle=-\nabla\cdot\mathbf J^* .
$$

The last step uses $\nabla_i\delta(\mathbf r-\mathbf r_i)=-\nabla\delta(\mathbf r-\mathbf r_i)$.

## 2. A functional of trial velocities

Freeze the time $t$, and with it $\Psi$. Replace the true velocities by trial fields $\tilde{\mathbf v}_i$, each of which may depend on all particle positions, and define

$$
G[\tilde{\mathbf v}]=\Big\langle\sum_i\Big(\frac{\gamma}{2}\tilde{\mathbf v}_i^2-\tilde{\mathbf v}_i\cdot\mathbf F_i\Big)\Big\rangle .
$$

**Predict:** which trial field minimises $G$?

Substitute $\mathbf F_i=\gamma\mathbf v_i$ and complete the square:

$$
G[\tilde{\mathbf v}]=G[\mathbf v]+\frac{\gamma}{2}\Big\langle\sum_i|\tilde{\mathbf v}_i-\mathbf v_i|^2\Big\rangle,\qquad
G[\mathbf v]=-\frac{\gamma}{2}\Big\langle\sum_i\mathbf v_i^2\Big\rangle .
$$

The added term is non-negative and vanishes when $\tilde{\mathbf v}_i=\mathbf v_i$. Since $\Psi>0$, the true velocities are the unique minimiser.

## 3. The constrained search

Now sort the trial fields by the one-body current they produce. For a prescribed field $\mathbf J(\mathbf r)$ define

$$
R_t[\rho,\mathbf J]=\min_{\tilde{\mathbf v}\to\mathbf J}G[\tilde{\mathbf v}],\qquad
\tilde{\mathbf v}\to\mathbf J:\quad \Big\langle\sum_i\delta(\mathbf r-\mathbf r_i)\tilde{\mathbf v}_i\Big\rangle=\mathbf J(\mathbf r).
$$

The subscript $t$ records that $\Psi(t)$, produced by the earlier motion, is held fixed. The density follows from $\Psi(t)$, so varying $\mathbf J$ at time $t$ leaves $\rho(\mathbf r,t)$ unchanged.

**Predict:** the search fixes one vector per point in space, while the trial fields depend on all positions. How should the missing current $\mathbf J-\mathbf J^*$ be shared among the configurations at the lowest cost?

Try sharing it equally. Set

$$
\tilde{\mathbf v}_i=\mathbf v_i+\mathbf a(\mathbf r_i)+\mathbf w_i,\qquad
\mathbf a(\mathbf r)=\frac{\mathbf J(\mathbf r)-\mathbf J^*(\mathbf r)}{\rho(\mathbf r)} .
$$

This defines $\mathbf w_i$ for any admissible trial field. The first two terms already produce the current $\mathbf J^*+\rho\mathbf a=\mathbf J$, so the remainder must carry none:

$$
\Big\langle\sum_i\delta(\mathbf r-\mathbf r_i)\mathbf w_i\Big\rangle=0 .
$$

The cross term in the square therefore vanishes:

$$
\Big\langle\sum_i\mathbf a(\mathbf r_i)\cdot\mathbf w_i\Big\rangle
=\int d\mathbf r\,\mathbf a(\mathbf r)\cdot\Big\langle\sum_i\delta(\mathbf r-\mathbf r_i)\mathbf w_i\Big\rangle=0 .
$$

What remains is

$$
G[\tilde{\mathbf v}]=G[\mathbf v]+\frac{\gamma}{2}\int d\mathbf r\,\rho\,\mathbf a^2+\frac{\gamma}{2}\Big\langle\sum_i\mathbf w_i^2\Big\rangle .
$$

The minimum lies at $\mathbf w_i=0$, so equal sharing is optimal, and

$$
\boxed{R_t[\rho,\mathbf J]=G[\mathbf v]+\int d\mathbf r\,\frac{\gamma\,|\mathbf J-\mathbf J^*|^2}{2\rho}}
$$

Hence $R_t$ is minimal at the true current, and there alone. This is the variational principle. To make it useful, $\mathbf J^*$ must be expressed through forces.

## 4. The one-body force balance

Multiply $\gamma\mathbf v_i=\mathbf F_i$ by $\delta(\mathbf r-\mathbf r_i)$, sum over $i$ and average.

**Predict:** what does the many-body term $-k_BT\nabla_i\ln\Psi$ become?

Because $\Psi\nabla_i\ln\Psi=\nabla_i\Psi$, one integration by parts gives

$$
-k_BT\sum_i\int d\mathbf r_1\cdots d\mathbf r_N\,\delta(\mathbf r-\mathbf r_i)\nabla_i\Psi
=k_BT\Big\langle\sum_i\nabla_i\delta(\mathbf r-\mathbf r_i)\Big\rangle=-k_BT\,\nabla\rho .
$$

Define the mean internal force per particle by

$$
\rho\,\mathbf f_{\rm int}=-\Big\langle\sum_i\delta(\mathbf r-\mathbf r_i)\nabla_iU\Big\rangle .
$$

After division by $\rho$, the average reads

$$
\frac{\gamma\mathbf J^*}{\rho}=-k_BT\,\nabla\ln\rho+\mathbf f_{\rm int}+\mathbf f_{\rm ext}.
$$

## 5. Splitting off the adiabatic force

Assume that the instantaneous density $\rho(\mathbf r,t)$ is also the equilibrium density of the same fluid in some potential $V_{\rm ad}(\mathbf r)$, in the grand ensemble with chemical potential $\mu$. By the Mermin–Evans theorem, equilibrium density functional theory then gives

$$
k_BT\ln(\rho\Lambda^3)+\frac{\delta F_{\rm exc}}{\delta\rho}+V_{\rm ad}=\mu ,
$$

where $F_{\rm exc}[\rho]$ is the excess free energy and $\Lambda$ is a constant length.

In this reference state each Boltzmann distribution satisfies $k_BT\nabla_i\ln\Psi_{\rm eq}=-\nabla_iU-\nabla V_{\rm ad}(\mathbf r_i)$. Averaging as in Section 4 yields

$$
0=-k_BT\,\nabla\ln\rho-\nabla V_{\rm ad}+\mathbf f_{\rm ad},
$$

where $\mathbf f_{\rm ad}$ is the mean internal force in the reference state. The gradient of the density functional equation eliminates $V_{\rm ad}$:

$$
\mathbf f_{\rm ad}=-\nabla\frac{\delta F_{\rm exc}}{\delta\rho}.
$$

The driven fluid has the same density as the reference fluid, but its correlations may differ. The difference defines the **superadiabatic force**,

$$
\mathbf f_{\rm sup}=\mathbf f_{\rm int}-\mathbf f_{\rm ad}.
$$

## 6. The power functional and its Euler–Lagrange equation

Expand the square in the boxed result of Section 3:

$$
R_t=\int d\mathbf r\,\frac{\gamma\mathbf J^2}{2\rho}-\int d\mathbf r\,\mathbf J\cdot\frac{\gamma\mathbf J^*}{\rho}+C_t,\qquad
C_t=G[\mathbf v]+\int d\mathbf r\,\frac{\gamma\mathbf J^{*2}}{2\rho}.
$$

The constant does not depend on the trial current. Expanding the following square confirms its meaning as a velocity spread about the local mean:

$$
C_t=-\frac{\gamma}{2}\Big\langle\sum_i\Big|\mathbf v_i-\frac{\mathbf J^*(\mathbf r_i)}{\rho(\mathbf r_i)}\Big|^2\Big\rangle .
$$

Insert the force balance for $\gamma\mathbf J^*/\rho$ and collect terms:

$$
R_t=P_{\rm id}+P_{\rm exc}+\int d\mathbf r\,\mathbf J\cdot\Big(k_BT\,\nabla\ln\rho+\nabla\frac{\delta F_{\rm exc}}{\delta\rho}-\mathbf f_{\rm ext}\Big),
$$

$$
P_{\rm id}=\int d\mathbf r\,\frac{\gamma\mathbf J^2}{2\rho},\qquad
P_{\rm exc}=C_t-\int d\mathbf r\,\mathbf J\cdot\mathbf f_{\rm sup}.
$$

**Predict:** differentiate with respect to $\mathbf J$ at fixed $\Psi(t)$. Which term yields the superadiabatic force?

It is $P_{\rm exc}$, since $\delta P_{\rm exc}/\delta\mathbf J=-\mathbf f_{\rm sup}$. Setting $\delta R_t/\delta\mathbf J=0$ gives

$$
\boxed{\frac{\gamma\mathbf J}{\rho}=-k_BT\,\nabla\ln\rho-\nabla\frac{\delta F_{\rm exc}}{\delta\rho}-\frac{\delta P_{\rm exc}}{\delta\mathbf J}+\mathbf f_{\rm ext}}
$$

Under the stated premises no approximation has entered. The unknown correlations now reside in $P_{\rm exc}$, which carries the history of the motion through $\Psi(t)$.

**Predict:** what remains if $P_{\rm exc}$ is set to zero?

The balance then fixes $\mathbf J$ through the density and the external force. With $\partial_t\rho=-\nabla\cdot\mathbf J$ it becomes

$$
\partial_t\rho=\nabla\cdot\Big[\frac{\rho}{\gamma}\Big(k_BT\,\nabla\ln\rho+\nabla\frac{\delta F_{\rm exc}}{\delta\rho}-\mathbf f_{\rm ext}\Big)\Big],
$$

which is dynamical density functional theory (DDFT). Its physical assumption is $\mathbf f_{\rm sup}=0$.

## 7. A viscous closure

To close the one-body force balance, we model $\mathbf f_{\rm sup}$. Take a steady state with uniform density $\rho_0$ and one-body velocity $\mathbf u=\mathbf J/\rho_0$. Assume the viscous law

$$
\rho_0\,\mathbf f_{\rm sup}=\eta\,\nabla^2\mathbf u,\qquad \eta>0,
$$

where $\eta$ is a constant viscosity due to the interactions between the spheres.

**Predict:** which functional, quadratic in $\nabla\mathbf u$, generates this force?

Try

$$
P_{\rm visc}[\mathbf J]=\frac{\eta}{2}\int d\mathbf r\sum_{a,b}(\partial_au_b)^2 ,
$$

where $a,b$ run over the Cartesian directions. Its first variation, after integration by parts in the periodic box, is

$$
\delta P_{\rm visc}=\eta\int d\mathbf r\sum_{a,b}(\partial_au_b)(\partial_a\delta u_b)
=-\eta\int d\mathbf r\,\nabla^2\mathbf u\cdot\delta\mathbf u .
$$

Since $\delta\mathbf u=\delta\mathbf J/\rho_0$,

$$
-\frac{\delta P_{\rm visc}}{\delta\mathbf J}=\frac{\eta}{\rho_0}\nabla^2\mathbf u=\mathbf f_{\rm sup}.
$$

One distinction matters here. At fixed $\Psi(t)$, the functional $P_{\rm exc}$ of Section 6 is linear in the trial current, because $\mathbf f_{\rm sup}$ is held at its true value. In $P_{\rm visc}$ the force changes along with the trial flow. The two functionals have the same derivative at the steady solution; there, $-\int d\mathbf r\,\mathbf J\cdot\mathbf f_{\rm sup}=2P_{\rm visc}$. Thus $P_{\rm visc}$ is a closure for the force, and the factor $\tfrac12$ is what makes its derivative correct.

Replacing $P_{\rm exc}$ by $P_{\rm visc}$ defines a model functional $R_{\rm visc}$. Its second variation is

$$
\int d\mathbf r\Big[\frac{\gamma|\delta\mathbf J|^2}{\rho_0}+\eta\sum_{a,b}(\partial_a\delta u_b)^2\Big]>0
$$

for any nonzero $\delta\mathbf J$. The model therefore has a single stationary current, which is its minimum.

## 8. Sinusoidal shear

Let the force point along $x$ and vary along $y$:

$$
\mathbf f_{\rm ext}=f_0\sin(ky)\,\mathbf e_x,\qquad k=\frac{2\pi}{L},
$$

with a whole number of wavelengths $L$ in the box. Seek a flow $\mathbf u=u(y)\mathbf e_x$. Its divergence is zero, so it preserves the uniform density.

**Predict:** how do the hard cores enter the DDFT flow?

For uniform density, translational invariance makes $\delta F_{\rm exc}/\delta\rho$ independent of position. Both $\nabla\ln\rho$ and the adiabatic force vanish. DDFT then gives $u=(f_0/\gamma)\sin(ky)$, the flow of non-interacting particles. In this geometry the interactions act on the flow through the superadiabatic force.

With the viscous closure, the balance is

$$
\gamma u=f_0\sin(ky)+\frac{\eta}{\rho_0}\frac{d^2u}{dy^2}.
$$

Insert $u=u_0\sin(ky)$. Two derivatives produce $-k^2$, so

$$
\boxed{u_0=\frac{f_0}{\gamma}\,\frac{1}{1+X},\qquad X=\frac{\eta k^2}{\rho_0\gamma}}
$$

By the convexity shown above, this is the unique steady flow of the model at uniform density. The superadiabatic force is

$$
\mathbf f_{\rm sup}=-\frac{X}{1+X}\,f_0\sin(ky)\,\mathbf e_x .
$$

It opposes the drive, and its share of the drive grows with $k$.

**Predict:** where does the supplied power go?

Multiply the balance by $\rho_0u$ and average over one wavelength. Integrating the viscous term by parts gives

$$
\tfrac12\rho_0f_0u_0=\tfrac12\rho_0\gamma u_0^2+\tfrac12\eta k^2u_0^2 .
$$

The viscous share of the input power is $X/(1+X)$, equal to the superadiabatic share of the drive. The friction term here is twice $P_{\rm id}$ per volume, because $P_{\rm id}$ carries the variational factor $\tfrac12$.

## 9. Numerical illustration

Take model hard spheres of diameter $\sigma=$ 100 nm at $T=$ 298 K and packing fraction $\phi=$ 0.3. The wavelength is $L=$ 500 nm, and the force amplitude is $f_0=b\,k_BT/\sigma$ with $b=$ 0.5. The solvent viscosity $\eta_s=$ 0.001 Pa s and the interaction viscosity $\eta=$ 0.0005 Pa s are assumed, so the results belong to this model.

The number density follows from the sphere volume, and the friction coefficient from Stokes's law for an isolated no-slip sphere:

$$
\rho_0=\frac{6\phi}{\pi\sigma^3},\qquad \gamma=3\pi\eta_s\sigma .
$$

| Quantity | Value |
|---|---|
| Density $\rho_0$ | 5.73 × 10²⁰ m⁻³ |
| Friction coefficient $\gamma$ | 9.42 × 10⁻¹⁰ kg/s |
| Force amplitude $f_0$ | 2.06 × 10⁻¹⁴ N |
| Viscous parameter $X$ | 0.146 |
| DDFT velocity amplitude $f_0/\gamma$ | 2.18 × 10⁻⁵ m/s |
| Velocity amplitude with viscous closure $u_0$ | 1.90 × 10⁻⁵ m/s |

**Predict:** by what fraction does the superadiabatic force slow the flow?

The ratio of the two amplitudes is $1/(1+X)=$ 0.872. The flow is therefore slower than the DDFT flow by 12.8 %, and the same percentage of the input power is dissipated through the viscous superadiabatic force.